# Why silica glass scatters light according to its fictive temperature: test program

```python
"""
Result under test: a glass keeps the structural part of the density
fluctuations of its liquid.
  V<d^2> = kB*Tf*(kappa_T - 1/M_hot) + kB*T/M_cold,   d = (delta rho)/rho
  loss   = 8 pi^3/(3 lambda^4) * n^8 p^2 * V<d^2>
Tf: fictive temperature of the fluctuations; T: actual temperature;
kappa_T: isothermal compressibility of the liquid at Tf;
M: longitudinal modulus of the arrested network; n: refractive index;
p: photoelastic coefficient, taken as a scalar; lambda: vacuum wavelength.
Units inside: eV, angstrom, K (SI only where a comment says so).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

KB = sc.k / sc.e                     # eV/K
rng = np.random.default_rng(7)

# ---------- rough parameters in the regime of pure-silica fibre ----------
wavelength = 15500.0                 # angstrom
index = 1.444
p12, p11 = 0.27, 0.12
kappa_liquid = 11.0                  # angstrom^3/eV
M_hot, M_cold = 0.55, 0.49           # eV/angstrom^3
T_room = 293.0                       # K
E_act = 5.0                          # eV
tau_ref, T_ref = 30.0, 1450.0        # s, K
rate_fibre, rate_anneal = 1.0e4, 1.0e-3   # K/s


# ---------- test: weak scatterer in a medium, Mie series to order 3 ----------
def mie_cross_section(radius, eps_medium, delta_eps, lam):
    k = 2 * np.pi * np.sqrt(eps_medium) / lam
    m = np.sqrt(1 + delta_eps / eps_medium)
    x = k * radius
    total = 0.0
    for order in (1, 2, 3):
        def psi(z):
            return z * spherical_jn(order, z)

        def dpsi(z):
            return (spherical_jn(order, z)
                    + z * spherical_jn(order, z, derivative=True))
        xi = psi(x) + 1j * x * spherical_yn(order, x)
        dxi = dpsi(x) + 1j * (spherical_yn(order, x)
                              + x * spherical_yn(order, x, derivative=True))
        a = ((m * psi(m * x) * dpsi(x) - psi(x) * dpsi(m * x))
             / (m * psi(m * x) * dxi - xi * dpsi(m * x)))
        b = ((psi(m * x) * dpsi(x) - m * psi(x) * dpsi(m * x))
             / (psi(m * x) * dxi - m * xi * dpsi(m * x)))
        total += (2 * order + 1) * (abs(a)**2 + abs(b)**2)
    return 2 * np.pi * total / k**2


radius, eps_med = 30.0, index**2
d_eps = 1e-3 * eps_med
volume = 4 * np.pi * radius**3 / 3
mie_ratios = []
for lam in (wavelength, wavelength / 2):
    derived = 8 * np.pi**3 / (3 * lam**4) * volume**2 * d_eps**2
    mie_ratios.append(mie_cross_section(radius, eps_med, d_eps, lam) / derived)
# finite size and finite contrast leave errors of order 1e-3
assert all(abs(r - 1) < 4e-3 for r in mie_ratios)

# ---------- test: chain of bonds with two structural states ----------
x_grid = np.linspace(1.0, 6.0, 5001)[None, :]
bond_length = np.array([3.0, 3.4])[:, None]      # angstrom
spring = np.array([10.0, 7.0])[:, None]          # eV/angstrom^2
state_energy = np.array([0.0, 0.1])[:, None]     # eV
cubic = np.array([8.0, 4.0])[:, None]            # eV/angstrom^3
T_hot_chain = 1750.0


def bond_averages(temperature, force, anharmonic):
    u = x_grid - bond_length
    energy = state_energy + 0.5 * spring * u**2 + force * x_grid
    energy = energy + anharmonic * (-cubic * u**3 + 20.0 * u**4)
    weight = np.exp(-energy / (KB * temperature))
    z = weight.sum(axis=1)
    return z / z.sum(), (weight * x_grid).sum(axis=1) / z


def frozen_two_ways(anharmonic):
    pop, mean = bond_averages(T_hot_chain, 0.0, anharmonic)
    direct = pop @ (mean - pop @ mean)**2
    h = 1e-4
    pop_p, mean_p = bond_averages(T_hot_chain, h, anharmonic)
    pop_m, mean_m = bond_averages(T_hot_chain, -h, anharmonic)
    liquid = -(pop_p @ mean_p - pop_m @ mean_m) / (2 * h)
    fixed = -(pop @ (mean_p - mean_m)) / (2 * h)
    return direct, KB * T_hot_chain * (liquid - fixed), fixed, pop, mean


for anh in (0, 1):
    direct, from_response = frozen_two_ways(anh)[:2]
    assert abs(direct / from_response - 1) < 1e-4
frozen_anh, _, _, pop_anh, _ = frozen_two_ways(1)
_, mean_cold = bond_averages(T_room, 0.0, 1)
cold_anh = pop_anh @ (mean_cold - pop_anh @ mean_cold)**2
anharmonic_change = cold_anh / frozen_anh - 1

# ---------- test: long-wave scattering of cold chains, hot structure ------
_, frozen_var, fixed_resp, pop, mean = frozen_two_ways(0)
mean_bond = pop @ mean
S_formula = (frozen_var + KB * T_room * fixed_resp) / mean_bond**2
n_chain, n_bond = 4000, 1000
state = (rng.random((n_chain, n_bond)) < pop[1]).astype(int)
bonds = bond_length[:, 0][state] + (np.sqrt(KB * T_room / spring[:, 0])[state]
                                    * rng.standard_normal(state.shape))
box = n_bond * mean_bond
# closing each chain on the same box length removes end effects
bonds += (box - bonds.sum(axis=1, keepdims=True)) / n_bond
position = np.cumsum(bonds, axis=1)
S_sampled = np.mean([np.mean(np.abs(np.exp(
    2j * np.pi * mode * position / box).sum(axis=1))**2) / n_bond
    for mode in (1, 2, 3, 4)])
# statistical error is about 0.8 per cent
assert abs(S_sampled / S_formula - 1) < 0.04
del state, bonds, position

# ---------- test: a rigid network resists density waves with K + 4G/3 -----
links = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1], [1, 1, 0], [1, -1, 0],
                  [1, 0, 1], [1, 0, -1], [0, 1, 1], [0, 1, -1]], float)
link_len = np.linalg.norm(links, axis=1)


def strain_energy(strain):
    new = np.linalg.norm(links + links @ strain, axis=1)
    return 0.5 * np.sum((new - link_len)**2)


h = 1e-4
bulk = 2 * strain_energy(h * np.eye(3)) / (9 * h**2)
shear_strain = np.zeros((3, 3))
shear_strain[0, 1] = shear_strain[1, 0] = h
shear = strain_energy(shear_strain) / (2 * h**2)
q = 1e-3 * np.array([0.3, 0.5, 0.8])
unit = links / link_len[:, None]
dyn = np.einsum('b,bi,bj->ij', 2 * (1 - np.cos(links @ q)), unit, unit)
wave_response = q @ np.linalg.solve(dyn, q)
assert abs(wave_response * (bulk + 4 * shear / 3) - 1) < 1e-3


# ---------- arrest on cooling ----------
def arrest_temperature(rate):
    def log_balance(T):
        log_tau = np.log(tau_ref) + E_act / KB * (1 / T - 1 / T_ref)
        return np.log(2 * KB * T**2 / (E_act * rate)) - log_tau
    return brentq(log_balance, 700.0, 3000.0)


def frozen_temperature(T_arr, energy, speed=1.0, feedback=0.0):
    """speed 1: variance (rate 2/tau); 0.5: linear property (rate 1/tau).
    feedback: share of the activation energy tied to F, the fictive
    temperature integrated here."""
    w = KB * T_arr**2 / energy

    def slope(T, F):
        arg = energy / KB * (1 / T_arr - (1 - feedback) / T - feedback / F[0])
        return speed / w * np.exp(arg) * (F - T)
    start = T_arr + 6 * w
    sol = solve_ivp(slope, (start, T_room), [start], method='Radau',
                    rtol=1e-9, atol=1e-7)
    assert sol.success
    return sol.y[0, -1]


Ta_fibre = arrest_temperature(rate_fibre)
Ta_anneal = arrest_temperature(rate_anneal)
width = KB * Ta_fibre**2 / E_act
Tf_fibre = frozen_temperature(Ta_fibre, E_act)
Tf_anneal = frozen_temperature(Ta_anneal, E_act)
Tf_law = Ta_fibre - np.euler_gamma * width
# the law is the leading order in width/Ta; its error is of the next order
assert abs(Tf_fibre - Tf_law) < 8 * width**2 / Ta_fibre
scaled_error = []
for factor in (4, 16):
    w = width / factor
    exact = frozen_temperature(Ta_fibre, factor * E_act)
    scaled_error.append(abs(exact - Ta_fibre + np.euler_gamma * w) / w)
assert 3 < scaled_error[0] / scaled_error[1] < 5
Tf_linear = frozen_temperature(Ta_fibre, E_act, speed=0.5)
# next-order terms in width/Ta change this shift by several per cent
assert abs((Tf_linear - Tf_fibre) / (width * np.log(2)) - 1) < 0.15
Tf_feedback = frozen_temperature(Ta_fibre, E_act, feedback=0.5)

# ---------- test: Langevin modes cooled through arrest ----------
n_modes, dT = 50000, 0.01 * width
temps = np.arange(Ta_fibre + 3 * width, Ta_fibre - 6 * width, -dT)
mode_s = np.sqrt(temps[0]) * rng.standard_normal(n_modes)
for T in temps:
    step = 0.5 * dT / width * np.exp(E_act / KB * (1 / Ta_fibre - 1 / T))
    mode_s += -step * mode_s + np.sqrt(2 * step * T) * rng.standard_normal(
        n_modes)
Tf_langevin = np.mean(mode_s**2)
# statistical error is about 0.6 per cent
assert abs(Tf_langevin / Tf_fibre - 1) < 0.025


# ---------- worked example ----------
def loss_per_km(mean_square_volume):
    per_angstrom = (8 * np.pi**3 / (3 * wavelength**4)
                    * index**8 * p12**2 * mean_square_volume)
    return per_angstrom * 1e13


DB = 10 / np.log(10)
kappa_frozen = kappa_liquid - 1 / M_hot
frozen_fibre = KB * Tf_fibre * kappa_frozen
frozen_anneal = KB * Tf_anneal * kappa_frozen
thermal = KB * T_room / M_cold
loss_frozen = DB * loss_per_km(frozen_fibre)
loss_thermal = DB * loss_per_km(thermal)
loss_anneal = DB * loss_per_km(frozen_anneal)
loss_liquid = DB * loss_per_km(KB * Tf_fibre * kappa_liquid)
loss_room_liquid = DB * loss_per_km(KB * T_room * kappa_liquid)
cube = 100.0**3
rms_density = np.sqrt(frozen_fibre / cube)
rms_index = index**3 * p12 / 2 * rms_density

# ---------- size of neglected effects ----------
photo_ratio = ((p11 + 2 * p12) / 3 / p12)**2
dn_dT = 1.0e-5                                    # 1/K, rough
heat_capacity = 1.0e-5                            # eV/(angstrom^3 K), rough
entropy_part = KB * T_room**2 * (2 * index * dn_dT)**2 / heat_capacity
entropy_ratio = entropy_part / (index**8 * p12**2 * frozen_fibre)
q_back = 4 * np.pi * index / wavelength
q_xi_squared = (q_back * 10.0)**2                 # 10 angstrom, rough
mass_density = 2200.0                             # kg/m^3, rough
sound = np.sqrt(M_cold * sc.e * 1e30 / mass_density)        # m/s
quantum_ratio = sc.hbar * sound * q_back * 1e10 / (sc.k * T_room)
kappa_effect = 0.1 * kappa_liquid / kappa_frozen
loss_hot_use = loss_frozen + loss_thermal * 593.0 / T_room

print(f"wavelength = {wavelength/10:.0f} nm, index = {index:.3f}")
print(f"photoelastic p12 = {p12:.2f}, p11 = {p11:.2f}")
print(f"liquid compressibility = {kappa_liquid:.2f} A^3/eV")
print(f"modulus M hot, cold = {M_hot:.2f}, {M_cold:.2f} eV/A^3")
print(f"activation energy = {E_act:.1f} eV")
print(f"relaxation time = {tau_ref:.0f} s at {T_ref:.0f} K")
print(f"cooling rates = {rate_fibre:.0e}, {rate_anneal:.0e} K/s")
print(f"Mie/derived, full and half wavelength = "
      f"{mie_ratios[0]:.5f}, {mie_ratios[1]:.5f}")
print(f"chain: frozen variance, direct = {direct:.6f} A^2 (anharmonic)")
print(f"chain: frozen variance, response = {from_response:.6f} A^2")
print(f"chain: frozen length variance, change on cooling = {100*anharmonic_change:.1f} %")
print(f"chain: S(q->0) sampled, formula = {S_sampled:.5f}, {S_formula:.5f}")
print(f"lattice: K, G = {bulk:.4f}, {shear:.4f} (spring units)")
print(f"lattice: 1/wave response = {1/wave_response:.4f} (spring units)")
print(f"fibre: arrest temperature Ta = {Ta_fibre:.1f} K")
print(f"fibre: arrest width w = {width:.1f} K")
print(f"fibre: Tf integrated = {Tf_fibre:.1f} K")
print(f"fibre: Tf from Ta - gamma w = {Tf_law:.1f} K")
print(f"fibre: Tf from Langevin modes = {Tf_langevin:.0f} K")
print(f"fibre: Tf of a linear property = {Tf_linear:.1f} K")
print(f"law error/w at 4E, 16E = {scaled_error[0]:.4f}, {scaled_error[1]:.4f}")
print(f"annealed: Ta, Tf = {Ta_anneal:.1f}, {Tf_anneal:.1f} K")
print(f"frozen compressibility = {kappa_frozen:.3f} A^3/eV")
print(f"fibre: kB Tf = {KB*Tf_fibre:.4f} eV")
print(f"fibre: frozen V<d^2> = {frozen_fibre:.4f} A^3")
print(f"room: thermal V<d^2> = {thermal:.4f} A^3")
print(f"frozen/thermal ratio (scalar p, longitudinal sound) = {frozen_fibre/thermal:.1f}")
print(f"rms density fluctuation, 10 nm cube, negligible xi = {100*rms_density:.3f} %")
print(f"rms index fluctuation, 10 nm cube, negligible xi = {rms_index:.2e}")
print(f"fibre: frozen loss = {loss_frozen:.4f} dB/km")
print(f"fibre: thermal loss = {loss_thermal:.4f} dB/km")
print(f"fibre: total loss = {loss_frozen+loss_thermal:.4f} dB/km"
      f" = {(loss_frozen+loss_thermal)/DB:.5f} 1/km")
print(f"annealed: frozen loss = {loss_anneal:.4f} dB/km")
print(f"annealed: total loss = {loss_anneal+loss_thermal:.4f} dB/km"
      f" = {(loss_anneal+loss_thermal)/DB:.5f} 1/km")
print(f"liquid at Tf (kB Tf kappa_T, cold-glass n and p) = {loss_liquid:.4f} dB/km")
print(f"hypothetical room-T liquid = {loss_room_liquid:.4f} dB/km")
print(f"neglected: Tf with structural feedback 0.5 = {Tf_feedback:.1f} K")
print(f"neglected: frozen loss factor, hydrostatic p = {photo_ratio:.3f}")
print(f"neglected: entropy part/frozen = {entropy_ratio:.1e}")
print(f"neglected: (q xi)^2 for xi = 1 nm = {q_xi_squared:.1e}")
print(f"neglected: sound quantum/kB T = {quantum_ratio:.1e}")
print(f"frozen loss change for +10% kappa_T = {100*kappa_effect:.1f} %")
print(f"fibre: total loss in use at 593 K = {loss_hot_use:.4f} dB/km")
print("ALL CHECKS PASSED")
```

Printed output:

```
wavelength = 1550 nm, index = 1.444
photoelastic p12 = 0.27, p11 = 0.12
liquid compressibility = 11.00 A^3/eV
modulus M hot, cold = 0.55, 0.49 eV/A^3
activation energy = 5.0 eV
relaxation time = 30 s at 1450 K
cooling rates = 1e+04, 1e-03 K/s
Mie/derived, full and half wavelength = 0.99921, 0.99884
chain: frozen variance, direct = 0.035881 A^2 (anharmonic)
chain: frozen variance, response = 0.035881 A^2
chain: frozen length variance, change on cooling = 3.2 %
chain: S(q->0) sampled, formula = 0.00412, 0.00409
lattice: K, G = 1.6667, 1.0000 (spring units)
lattice: 1/wave response = 3.0000 (spring units)
fibre: arrest temperature Ta = 1806.1 K
fibre: arrest width w = 56.2 K
fibre: Tf integrated = 1781.3 K
fibre: Tf from Ta - gamma w = 1773.6 K
fibre: Tf from Langevin modes = 1770 K
fibre: Tf of a linear property = 1817.8 K
law error/w at 4E, 16E = 0.0383, 0.0099
annealed: Ta, Tf = 1222.5, 1210.1 K
frozen compressibility = 9.182 A^3/eV
fibre: kB Tf = 0.1535 eV
fibre: frozen V<d^2> = 1.4094 A^3
room: thermal V<d^2> = 0.0515 A^3
frozen/thermal ratio (scalar p, longitudinal sound) = 27.4
rms density fluctuation, 10 nm cube, negligible xi = 0.119 %
rms index fluctuation, 10 nm cube, negligible xi = 4.83e-04
fibre: frozen loss = 0.1208 dB/km
fibre: thermal loss = 0.0044 dB/km
fibre: total loss = 0.1252 dB/km = 0.02884 1/km
annealed: frozen loss = 0.0821 dB/km
annealed: total loss = 0.0865 dB/km = 0.01992 1/km
liquid at Tf (kB Tf kappa_T, cold-glass n and p) = 0.1448 dB/km
hypothetical room-T liquid = 0.0238 dB/km
neglected: Tf with structural feedback 0.5 = 1728.7 K
neglected: frozen loss factor, hydrostatic p = 0.664
neglected: entropy part/frozen = 3.2e-04
neglected: (q xi)^2 for xi = 1 nm = 1.4e-04
neglected: sound quantum/kB T = 1.8e-03
frozen loss change for +10% kappa_T = 12.0 %
fibre: total loss in use at 593 K = 0.1298 dB/km
ALL CHECKS PASSED
```
